# Random fields against polar order: domain size and lower critical dimensions

## 1. Model and result

**Setting.** PbMg$_{1/3}$Nb$_{2/3}$O$_3$ is represented by a model crystal. Each cell of a cubic lattice, spacing $a$, carries a unit vector $\mathbf n_i$ along its polarisation. Eight directions, the $\langle111\rangle$ set, have the lowest anisotropy energy. The formal charges of Mg (+2) and Nb (+5) differ, so a random arrangement of the two on their shared sites is taken as the source of a random field.

**Energy.** In $d$ dimensions, with three-component $\mathbf n$,

$$H=\frac J2\sum_{\langle ij\rangle}|\mathbf n_i-\mathbf n_j|^2-\sum_i\mathbf h_i\cdot\mathbf n_i+\frac{3K}{8}\sum_i\left(n_{ix}^4+n_{iy}^4+n_{iz}^4-\frac13\right).$$

Conventions:

- $J,K>0$; all of $J$, $K$, $h$ are energies per bond or per cell.
- Field components are independent Gaussian variables of zero mean, with $\langle h_i^\alpha h_j^\beta\rangle=h^2\delta_{ij}\delta_{\alpha\beta}$.
- Temperature is zero. Dipolar and strain interactions are left out.
- The lower critical dimension is the largest $d$ in which an arbitrarily weak random field destroys long-range order.

**Curvature.** Tilt $\mathbf n$ by a small angle $\theta$ from $[111]$. The sum of fourth powers becomes $\frac13+\frac43\theta^2$, for every tilt direction. The anisotropy energy is therefore $\frac12K\theta^2$. For slow variation the bond term becomes $\frac12Ja^2|\nabla\mathbf n|^2$ per cell. Balance of the two, $Ja^2\nabla^2\theta=K\theta$, gives the wall width

$$\delta=a\sqrt{J/K}.$$

**Result to be derived.** Define $L_h=a(J/h)^2$.

1. Discrete directions: lower critical dimension 2.
2. Continuous directions ($K=0$): lower critical dimension 4.
3. Continuous directions, $d=3$: domain size $L\sim L_h$.
4. Eight weakly preferred directions, $d=3$: order survives if $\delta$ is smaller than a length of order $L_h$.

## 2. Route A: energy balance of a trial domain

### Discrete directions

Start from a crystal uniformly along $[111]$. Switch a cube of edge $L=\ell a$ to $[11\bar1]$. The change of direction has length $|\Delta\mathbf n|=2/\sqrt3$.

*Cost.* The cube has $2d\,\ell^{d-1}$ facets. With energy $w$ per facet,

$$E_{\rm wall}=2d\,w\,\ell^{d-1}.$$

For a wall one bond wide, $w=\frac12J|\Delta\mathbf n|^2=\frac23J$.

*Gain.* The field energy of switching is a sum of $\ell^d$ independent Gaussian terms. Its mean is zero and its root-mean-square value is

$$E_{\rm field}=|\Delta\mathbf n|\,h\,\ell^{d/2}.$$

Half of all cubes have the favourable sign.

*Ratio.*

$$\frac{E_{\rm field}}{E_{\rm wall}}=\frac{|\Delta\mathbf n|\,h}{2d\,w}\,\ell^{(2-d)/2}.$$

- $d<2$: the ratio grows with $\ell$. Large domains form however weak $h$ is.
- $d>2$: the ratio falls with $\ell$. If $h$ is small enough to make it small at $\ell=1$, it is small on all scales.
- $d=2$: the ratio is independent of $\ell$. With $w=\frac23J$, the gain exceeds the cost with probability

$$p=\frac12\,{\rm erfc}\!\left(\sqrt{\tfrac83}\,\frac Jh\right)>0$$

on each scale. Take nested cubes whose edges differ by a factor $b$. Their field sums have correlation $b^{-d/2}$, which tends to zero for large $b$. The chance that none of $M$ widely spaced scales favours switching then tends to $(1-p)^M$, which vanishes as $M\to\infty$. The uniform state is unstable.

The lower critical dimension is 2.

### Continuous directions

Set $K=0$. The region can now turn gradually. Use a tilt that vanishes on the faces of a cube of edge $L$:

$$\theta(\mathbf r)=\theta_0\prod_{\alpha=1}^d\sin\frac{\pi x_\alpha}{L}.$$

*Cost.* Each squared sine or cosine integrates to $L/2$, and there are $d$ gradient terms:

$$E_{\rm el}=\frac J2\,d\pi^2\left(\frac aL\right)^2\left(\frac L{2a}\right)^d\theta_0^2 .$$

*Gain.* To first order in $\theta_0$ the field energy is the transverse field weighted by the tilt. Choose the tilt direction along the weighted sum of the two transverse field components. The root-mean-square gain is

$$E_{\rm field}=\sqrt2\,h\left(\frac L{2a}\right)^{d/2}\theta_0 .$$

*Ratio at $\theta_0=1$ rad.* The cost scales as $J(L/a)^{d-2}$, the gain as $h(L/a)^{d/2}$:

$$\frac{E_{\rm field}}{E_{\rm el}}\propto\frac hJ\left(\frac La\right)^{(4-d)/2}.$$

The ratio grows with $L$ for $d<4$ and falls for $d>4$. At $d=4$ it is independent of $L$, and the argument with many widely spaced scales applies again. The lower critical dimension is 4.

*Size in $d=3$.* Inserting $d=3$ and squaring,

$$\left(\frac{E_{\rm field}}{E_{\rm el}}\right)^2=\frac{64}{9\pi^4}\frac L{L_h}.$$

Gain equals cost at

$$L_A=\frac{9\pi^4}{64}\,a\left(\frac Jh\right)^2 ,$$

that is, at 13.7 times $L_h$.

### Eight weakly preferred directions, $d=3$

Two deformations can gain field energy: a partial turn and a full switch.

**Partial turn.** The anisotropy adds $\frac12K\theta^2$ per cell, so

$$E_{\rm cost}=\frac12\left(\frac L{2a}\right)^3\left[\frac{3\pi^2Ja^2}{L^2}+K\right]\theta_0^2 .$$

At $\theta_0=1$ rad, with $x=L/\delta$,

$$\left(\frac{E_{\rm field}}{E_{\rm cost}}\right)^2=\frac{\delta}{L_h}\,\frac{64x}{(3\pi^2+x^2)^2}.$$

Setting the derivative to zero gives $3\pi^2+x^2=4x^2$, hence $x=\pi$. The largest value is

$$\left(\frac{E_{\rm field}}{E_{\rm cost}}\right)^2_{\max}=\frac4{\pi^3}\frac\delta{L_h}.$$

The typical gain stays below the cost on all scales if $\delta<\frac{\pi^3}4L_h$.

**Full switch.** First find the wall energy. Let the polarisation turn from $[111]$ to $[11\bar1]$ through $[110]$:

$$\mathbf n=\left(\frac{\sin\varphi}{\sqrt2},\frac{\sin\varphi}{\sqrt2},\cos\varphi\right).$$

The anisotropy energy on this path is a perfect square,

$$A(\varphi)=\frac{9K}{16}\left(\sin^2\varphi-\frac23\right)^2 .$$

Minimising $\int\frac{dx}{a}\left[\frac12Ja^2\varphi'^2+A\right]$ makes its two terms equal at each point. The energy per facet is then

$$w=\int\sqrt{2JA}\,d\varphi=C\sqrt{JK},\qquad C=\frac12-\frac{\arccos(1/3)}{4\sqrt2}.$$

The limits are $\varphi_0=\arccos(1/\sqrt3)$ and $\pi-\varphi_0$; numerically $C$ is 0.282.

Now use the cube balance for discrete directions with this $w$:

$$\left(\frac{E_{\rm field}}{E_{\rm wall}}\right)^2=\frac{\frac43h^2\ell^3}{36\,C^2JK\,\ell^4}=\frac{h^2}{27C^2JK\,\ell}.$$

It falls with $\ell$. A domain is required to be at least as wide as its wall, $L\ge\delta$, so the largest value occurs at $\ell=\delta/a$. With $JK=J^2a^2/\delta^2$,

$$\left(\frac{E_{\rm field}}{E_{\rm wall}}\right)^2_{\max}=\frac{\delta}{27C^2L_h}.$$

The typical gain stays below the cost if $\delta<27C^2L_h$. The factor $27C^2$ is 2.15, smaller than $\pi^3/4$, so the full switch sets the condition of this route. Both conditions have the form "wall width below random-field length".

## 3. Route B: spectrum of the deformations

No domain is inserted here. The field deforms an ordered state or an existing wall, and the mean-square deformation is summed over wavevectors.

### Continuous directions

Let the crystal be ordered along $[111]$, with a two-component transverse tilt $\boldsymbol\theta(\mathbf r)$. To second order in the tilt,

$$H=\int\frac{d^dr}{a^d}\left[\frac{Ja^2}2|\nabla\boldsymbol\theta|^2+\frac K2|\boldsymbol\theta|^2-\mathbf h_\perp\cdot\boldsymbol\theta\right].$$

The longitudinal field enters through $\frac12h_\parallel|\boldsymbol\theta|^2$. Since $\boldsymbol\theta$ is of first order in the field, this term is of third order and is dropped.

Force balance for each Fourier component gives

$$\boldsymbol\theta_{\mathbf q}=\frac{\mathbf h_{\perp,\mathbf q}}{Ja^2q^2+K}.$$

With $\langle h^\alpha(\mathbf r)h^\beta(\mathbf r')\rangle=h^2a^d\delta_{\alpha\beta}\delta(\mathbf r-\mathbf r')$ and two components,

$$\langle|\boldsymbol\theta|^2\rangle=2h^2a^d\int\frac{d^dq}{(2\pi)^d}\frac1{(Ja^2q^2+K)^2}.$$

Set $K=0$ and cut the integral at $q\sim1/L$ and $q\sim1/a$. The radial part is

$$\int_{1/L}^{1/a}q^{d-5}\,dq .$$

- $d<4$: it grows as $L^{4-d}$.
- $d=4$: it grows as $\ln(L/a)$.
- $d>4$: it stays finite, and the tilt is small for small $h/J$.

Growth of the mean-square tilt without bound is taken as the criterion for loss of order at $K=0$. The lower critical dimension is 4.

### Domain size and anisotropy in $d=3$

The Fourier pair needed is

$$\int\frac{d^3q}{(2\pi)^3}\frac{e^{i\mathbf q\cdot\mathbf r}}{(q^2+\delta^{-2})^2}=\frac\delta{8\pi}e^{-r/\delta}.$$

The relative tilt of two cells a distance $r$ apart is

$$G(r)=\langle|\boldsymbol\theta(\mathbf r)-\boldsymbol\theta(0)|^2\rangle=4\,\frac{h^2}{J^2a}\,\frac\delta{8\pi}\left(1-e^{-r/\delta}\right).$$

In terms of $L_h$,

$$G(r)=\frac\delta{2\pi L_h}\left(1-e^{-r/\delta}\right).$$

*No anisotropy.* For $K\to0$, $\delta\to\infty$ and $G(r)=r/(2\pi L_h)$. Define the domain size by $G=1$ rad$^2$:

$$L_0=2\pi a\left(\frac Jh\right)^2 .$$

*With anisotropy.* $G$ rises towards the plateau $\delta/L_0$. Two cases follow.

- $\delta<L_0$: $G$ stays below 1 at all distances. The crystal keeps its direction.
- $\delta>L_0$: $G$ reaches 1 at

$$L_D=-\delta\ln\left(1-\frac{L_0}\delta\right).$$

The survival condition is thus that the wall width is smaller than the domain size the crystal would have without anisotropy. Written for $K$, it reads

$$K>K_B=\frac{h^4}{4\pi^2J^3}.$$

### Discrete directions

With discrete directions the soft deformation is the displacement of a wall. Measure lengths in units of $a$. Let the wall stand at height $u(\mathbf x)$ over a plane of $D=d-1$ dimensions. Its energy for small slopes is

$$E=\int d^Dx\left[\frac w2|\nabla u|^2+\int_0^{u(\mathbf x)}\eta(\mathbf x,z)\,dz\right].$$

Here $\eta$ is the field energy of switching one cell: Gaussian, uncorrelated, with strength $g=|\Delta\mathbf n|h$.

*Rescaling.* Put $\mathbf x=\ell\mathbf x'$, $z=Uz'$ and $u=Uu'$. Uncorrelated noise obeys, in distribution,

$$\eta(\ell\mathbf x',Uz')=\ell^{-D/2}U^{-1/2}\,\eta'(\mathbf x',z').$$

The elastic term acquires the factor $w\,\ell^{D-2}U^2$, the field term $g\,\ell^{D/2}U^{1/2}$. They are equal for

$$U=\left(\frac gw\right)^{2/3}\ell^{\zeta},\qquad \zeta=\frac{4-D}3=\frac{5-d}3 .$$

With this choice the rescaled minimisation contains neither $w$ nor $g$. The roughness on scale $\ell$ is $U$ times a pure number, provided that the lattice cutoff does not enter. Take $1<d<5$, so that $\zeta>0$.

*Energy won.* The common factor, divided by the $\ell^D$ facets, is $w(U/\ell)^2$. Roughening on scale $\ell$ therefore lowers the wall energy per facet by an amount of order $w$ times the squared slope.

*Sum over scales.* A roughness $\ell^\zeta$ corresponds to a spectrum $q^{-(D+2\zeta)}$. The mean-square slope is

$$\langle|\nabla u|^2\rangle\propto\left(\frac gw\right)^{4/3}\int_{1/L}^{1}q^{1-2\zeta}\,dq .$$

- $d>2$: $\zeta<1$, and the integral is finite as $L\to\infty$. For weak fields the slope is small and the wall keeps a positive energy.
- $d=2$: $\zeta=1$, and the integral equals $\ln L$.
- $d<2$: $\zeta>1$, and it grows as a power of $L$.

For $d\le2$ the energy won reaches the original wall energy $w$ at a finite $L$, however small $g$ is. Walls then enter without cost, which is taken as the criterion for loss of order. The lower critical dimension is 2.

## 4. Numbers for the eight-state model

Assumed parameters: $a=$ 0.4 nm, $J=$ 20 meV, $h=$ 10 meV, and two assumed anisotropies, $K=$ 0.5 meV and $K=$ 0.01 meV. They describe the model.

The basic length is $L_h=$ 1.60 nm. Without anisotropy, route A gives a domain size of 21.9 nm and route B gives 10.1 nm.

| Quantity | $K=$ 0.5 meV | $K=$ 0.01 meV |
|---|---|---|
| Wall width $\delta$ (nm) | 2.53 | 17.9 |
| A, full switch: $\delta/(27C^2L_h)$ | 0.734 | 5.19 |
| A, partial turn: $4\delta/(\pi^3L_h)$ | 0.204 | 1.44 |
| B, plateau: $\delta/L_0$ | 0.252 | 1.78 |

An entry below 1 in the last three rows means that order survives that test.

- Stronger anisotropy: all three entries are below 1. Both routes give an ordered crystal.
- Weaker anisotropy: all three exceed 1. Both routes give loss of order, and route B puts the domain size at $L_D=$ 14.8 nm.

The thresholds differ. Route B requires $K$ above 0.0317 meV. Route A requires $K$ above

$$K_A=\frac{h^4}{(27C^2)^2J^3},$$

which is 0.270 meV. Between these values the two criteria disagree. The shared result is the scaling $K\sim h^4/J^3$, equivalent to $\delta\sim L_h$.

## 5. What each route assumes

**Common premises**

- Zero temperature, short-range coupling, and Gaussian fields independent from cell to cell.
- Weak anisotropy, $K\ll J$, wherever the continuum wall of width $\delta$ is used.

**Route A**

- Domains are cubes, and the tilt has one prescribed profile.
- Typical gain is compared with cost; in the marginal dimensions, independent widely spaced scales are used.
- For the partial turn, terms linear and quadratic in the angle are extended to 1 rad.
- For the full switch, the smallest domain has width $\delta$, and the wall turns through $[110]$.

**Route B**

- The tilt responds linearly to the field. The threshold $G=1$ rad$^2$ is a convention that extends this response to its limit.
- The wall has small slopes, an orientation-independent energy and no lattice pinning.
- Wall roughness on long scales is independent of the lattice cutoff.
- Order is lost when roughening wins an energy equal to the original wall energy.

Route A obtains the lengths from competing total energies. Route B obtains them from the correlation function of the tilt, and the critical dimensions from the small-wavevector behaviour of two spectra.